# Periodic-image shift of a molecular vibration in a cubic box: test program

```python
"""Frequency shift of a molecule caused by its periodic images in a cubic box.

Result under test (Hartree atomic units, zero macroscopic field, q = 0):
  image energy per cell   W = -(g/2) p^2,  g = 4 pi / (3 volume)
  nonpolar equilibrium:   change of force constant = -g p'^2
  polar diatomic:         change = -g [p'^2 + p p'' - (k3/k) p p']
p is the dipole, primes are bond-length derivatives, k and k3 are the second
and third energy derivatives of the isolated molecule at its minimum.
Division by the reduced mass turns a force constant into omega^2.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants
from scipy.optimize import brentq
from scipy.special import erf, erfc
from pyscf import gto, dft, lib

lib.num_threads(1)


def integer_vectors(n):
    axis = np.arange(-n, n + 1)
    vectors = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
    return vectors[np.any(vectors != 0, axis=1)]


def image_energy(charges, positions, box):
    """Ewald energy per cell minus the energy of the isolated charges."""
    charges, positions = np.asarray(charges), np.asarray(positions)
    box = np.asarray(box, dtype=float)
    eta, volume = 2.5 / box.min(), np.prod(box)
    separation = positions[:, None] - positions[None]
    shifted = separation[:, :, None] + integer_vectors(3) * box
    distance = np.linalg.norm(shifted, axis=-1)
    pair = np.sum(erfc(eta * distance) / distance, axis=-1)
    same = np.eye(len(charges))
    home = np.linalg.norm(separation, axis=-1) + same
    pair -= np.where(same == 1, 2 * eta / np.sqrt(np.pi),
                     erf(eta * home) / home)
    waves = 2 * np.pi * integer_vectors(8) / box
    squared = np.sum(waves**2, axis=1)
    structure = np.exp(1j * waves @ positions.T) @ charges
    reciprocal = np.sum(np.exp(-squared / (4 * eta**2)) / squared
                        * np.abs(structure)**2)
    return (0.5 * charges @ pair @ charges
            + 2 * np.pi / volume * reciprocal)


def coupling(length):
    return 4 * np.pi / (3 * length**3)


def remainder(charges, positions, length):
    dipole = np.asarray(charges) @ np.asarray(positions)
    return (image_energy(charges, positions, [length] * 3)
            + 0.5 * coupling(length) * dipole @ dipole)


# Dipole energy and scaling of the remainder for a generic neutral set.
generic_q = np.array([1.0, -0.6, -0.4])
generic_r = np.array([[0, 0, 0], [1.2, 0.3, 0], [0, 0.5, -0.9]])
generic_p = generic_q @ generic_r
ewald_20 = image_energy(generic_q, generic_r, [20.0] * 3)
dipole_20 = -0.5 * coupling(20.0) * generic_p @ generic_p
assert abs(ewald_20 / dipole_20 - 1) < 0.03
scaling = (remainder(generic_q, generic_r, 20.0)
           / remainder(generic_q, generic_r, 40.0))
assert abs(scaling / 2**5 - 1) < 0.08


# Infrared-active stretch of a nonpolar linear triatomic; p' = 1.
def triatomic_curvature(direction, box):
    unit = np.array(direction, dtype=float)
    unit /= np.linalg.norm(unit)
    step = 0.2
    energies = [image_energy([-0.5, 1.0, -0.5],
                             np.outer([-2.0, u, 2.0], unit), box)
                for u in (-step, 0.0, step)]
    return (energies[0] - 2 * energies[1] + energies[2]) / step**2


cube = [100.0] * 3
ratio_axis = triatomic_curvature([0, 0, 1], cube) / -coupling(100.0)
ratio_diagonal = triatomic_curvature([1, 1, 1], cube) / -coupling(100.0)
assert abs(ratio_axis - 1) < 0.015 and abs(ratio_diagonal - 1) < 0.015
long_box = [100.0, 100.0, 150.0]
unit_shift = -4 * np.pi / (3 * np.prod(long_box))
long_x = triatomic_curvature([1, 0, 0], long_box) / unit_shift
long_z = triatomic_curvature([0, 0, 1], long_box) / unit_shift
assert abs((2 * long_x + long_z) / 3 - 1) < 0.015
assert abs(long_x - long_z) > 0.2


# Next image term for an axially symmetric neutral density on a cube axis.
def quartic_coefficient(length):
    pair_remainder = remainder([1.0, -1.0], [[0, 0, 0], [0, 0, 1.0]], length)
    return -pair_remainder / 0.4


def axial_moments(charges, positions):
    z, r2 = positions[:, 2], np.sum(positions**2, axis=1)
    return np.array([charges @ z, charges @ (1.5 * z**2 - 0.5 * r2),
                     charges @ (2.5 * z**3 - 1.5 * z * r2)])


def quartic_energy(moments, coefficient):
    m1, m2, m3 = moments
    return 0.2 * coefficient * (6 * m2**2 - 8 * m1 * m3)


angles = 2 * np.pi * np.arange(6) / 6
ring = np.column_stack([np.cos(angles), np.sin(angles), np.full(6, 0.8)])
ring_r = np.vstack([[0, 0, 0], ring])
ring_q = np.array([1.0] + [-1 / 6] * 6)
ring_ratio = (remainder(ring_q, ring_r, 40.0)
              / quartic_energy(axial_moments(ring_q, ring_r),
                               quartic_coefficient(40.0)))
assert abs(ring_ratio - 1) < 0.05

# HF molecule: isolated, with in-phase images, and with frozen images.
box_length = 20.0
g = coupling(box_length)
center, spacing = 1.77, 0.06
offsets = spacing * np.arange(-3, 4)


def solve(mf, field, density=None):
    """Return molecular energy in a uniform field along z, and the dipole."""
    mol = mf.mol
    z_matrix = mol.intor('int1e_r')[2]
    core = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    mf.get_hcore = lambda *args: core + field * z_matrix
    energy = mf.kernel(dm0=density)
    assert mf.converged
    nuclear = mol.atom_charges() @ mol.atom_coords()[:, 2]
    dipole = nuclear - np.einsum('ij,ji', mf.make_rdm1(), z_matrix)
    return energy - field * nuclear, dipole


def curve(values):
    return Polynomial.fit(offsets, values, 6)


def minimum(energy_curve):
    return brentq(energy_curve.deriv(), -0.12, 0.12, xtol=1e-13)


solvers, densities, moments = [], [], []
isolated, in_phase, dipoles, image_dipoles, fields = [], [], [], [], []
density = None
for offset in offsets:
    mol = gto.M(atom=[['F', (0, 0, 0)], ['H', (0, 0, center + offset)]],
                basis='aug-cc-pvdz', unit='Bohr', verbose=0)
    mf = dft.RKS(mol)
    mf.xc, mf.conv_tol, mf.small_rho_cutoff = 'pbe', 1e-11, 0
    energy, dipole = solve(mf, 0.0, density)
    density = mf.make_rdm1()
    orbitals = dft.numint.eval_ao(mol, mf.grids.coords)
    rho = dft.numint.eval_rho(mol, orbitals, density)
    moments.append(axial_moments(mol.atom_charges(), mol.atom_coords())
                   - axial_moments(rho * mf.grids.weights, mf.grids.coords))
    # The energy is stationary, so the unrelaxed dipole suffices for the field.
    field = g * dipole
    field_energy, field_dipole = solve(mf, field, density)
    isolated.append(energy)
    dipoles.append(dipole)
    fields.append(field)
    image_dipoles.append(field_dipole)
    in_phase.append(field_energy + field * field_dipole
                    - 0.5 * g * field_dipole**2)
    solvers.append(mf)
    densities.append(density)

e_curve, p_curve, w_curve = curve(isolated), curve(dipoles), curve(in_phase)
x_iso, x_box = minimum(e_curve), minimum(w_curve)
k, k3 = e_curve.deriv(2)(x_iso), e_curve.deriv(3)(x_iso)
p, p1, p2 = (p_curve(x_iso), p_curve.deriv()(x_iso),
             p_curve.deriv(2)(x_iso))
k_box = w_curve.deriv(2)(x_box)
frozen_field = g * curve(image_dipoles)(x_box)
frozen = [solve(mf, frozen_field, dm)[0]
          for mf, dm in zip(solvers, densities)]
f_curve = curve(frozen)
x_frozen = minimum(f_curve)
k_frozen = f_curve.deriv(2)(x_frozen)

direct = -g * p1**2
curved_dipole = -g * p * p2
relaxation = g * k3 / k * p * p1
total = direct + curved_dipole + relaxation
stretch = g * p * p1 / k
assert abs((k_box - k) / total - 1) < 0.03
assert abs((x_box - x_iso) / stretch - 1) < 0.03
assert abs((k_box - k_frozen) / direct - 1) < 0.05
assert abs(x_frozen - x_box) < 0.02 * stretch
assert (k_box - k) / direct > 2

masses = solvers[0].mol.atom_mass_list(isotope_avg=True)
mass_unit = constants.atomic_mass / constants.m_e
reduced_mass = masses[0] * masses[1] / sum(masses) * mass_unit
to_wavenumber = constants.physical_constants[
    'hartree-inverse meter relationship'][0] / 100


def wavenumber(force_constant):
    return np.sqrt(force_constant / reduced_mass) * to_wavenumber


w4 = curve([quartic_energy(m, quartic_coefficient(box_length))
            for m in moments])
quartic_shift = w4.deriv(2)(x_iso) - k3 / k * w4.deriv()(x_iso)
middle = len(offsets) // 2
alpha = (image_dipoles[middle] - dipoles[middle]) / fields[middle]
bohr = constants.physical_constants['Bohr radius'][0] * 1e10

print('Point charges, L = 20 bohr')
print(f'  Ewald image energy       {ewald_20:.6e} hartree')
print(f'  dipole formula           {dipole_20:.6e} hartree')
print(f'  remainder ratio L=20/40  {scaling:.2f} (no unit)')
print('Nonpolar triatomic: Ewald curvature / formula (no unit)')
print(f'  cube L=100 bohr, axis    {ratio_axis:.4f}')
print(f'  cube L=100 bohr, diag.   {ratio_diagonal:.4f}')
print(f'  100x100x150 bohr, x      {long_x:.4f}')
print(f'  100x100x150 bohr, z      {long_z:.4f}')
print(f'Axial L^-5 test, ratio     {ring_ratio:.4f} (no unit)')
print('HF, PBE/aug-cc-pVDZ, isolated')
print(f'  bond length              {center + x_iso:.4f} bohr')
print(f'  dipole p                 {p:.4f} e bohr')
print(f"  p'                       {p1:.4f} e")
print(f"  p''                      {p2:.4f} e/bohr")
print(f'  k                        {k:.5f} hartree/bohr^2')
print(f'  k3                       {k3:.4f} hartree/bohr^3')
print(f'  polarizability, axial    {alpha:.3f} bohr^3')
print(f'  reduced mass             {reduced_mass:.2f} m_e')
print(f'  omega^2                  {k / reduced_mass:.6e} a.u.')
print(f'  harmonic wavenumber      {wavenumber(k):.2f} cm^-1')
print(f'HF in box, L               {box_length:.1f} bohr')
print(f'  L converted              {box_length * bohr:.3f} angstrom')
print(f'  g = 4 pi/(3 volume)      {g:.6e} bohr^-3')
print(f'  g times polarizability   {g * alpha:.5f} (no unit)')
print(f'  (dp/dQ)^2                {p1**2 / reduced_mass:.6e} a.u.')
print(f'  direct omega^2 shift     {direct / reduced_mass:.5e} a.u.')
print(f'  total omega^2 shift      {total / reduced_mass:.5e} a.u.')
print('Force-constant changes (hartree/bohr^2)')
print(f"  direct, -g p'^2          {direct:.5e}")
print(f"  dipole curvature, -g pp''{curved_dipole: .5e}")
print(f'  bond relaxation          {relaxation:.5e}')
print(f'  sum by formula           {total:.5e}')
print(f'  from energy curves       {k_box - k:.5e}')
print(f'  in-phase minus frozen    {k_box - k_frozen:.5e}')
print(f'  sum / direct             {total / direct:.3f} (no unit)')
print(f'Bond stretch, formula      {stretch:.5e} bohr')
print(f'Bond stretch, curves       {x_box - x_iso:.5e} bohr')
print('Wavenumber shifts (cm^-1)')
print(f'  direct term              {wavenumber(k+direct)-wavenumber(k):.4f}')
print(f'  total by formula         {wavenumber(k+total)-wavenumber(k):.4f}')
print(f'  from energy curves       {wavenumber(k_box)-wavenumber(k):.4f}')
print('  estimated L^-5 term      '
      f'{wavenumber(k + quartic_shift) - wavenumber(k):.4f}')
for length in (30.0, 40.0):
    factor = (box_length / length)**3
    print(f'  L={length:.0f} bohr: direct '
          f'{wavenumber(k + direct * factor) - wavenumber(k):.4f}, total '
          f'{wavenumber(k + total * factor) - wavenumber(k):.4f}')
print('PASS')
```

It prints:

```
Point charges, L = 20 bohr
  Ewald image energy       -2.087231e-04 hartree
  dipole formula           -2.074498e-04 hartree
  remainder ratio L=20/40  32.03 (no unit)
Nonpolar triatomic: Ewald curvature / formula (no unit)
  cube L=100 bohr, axis    1.0036
  cube L=100 bohr, diag.   0.9976
  100x100x150 bohr, x      1.6172
  100x100x150 bohr, z      -0.2222
Axial L^-5 test, ratio     0.9997 (no unit)
HF, PBE/aug-cc-pVDZ, isolated
  bond length              1.7651 bohr
  dipole p                 0.6919 e bohr
  p'                       0.3005 e
  p''                      0.0418 e/bohr
  k                        0.56252 hartree/bohr^2
  k3                       -2.2208 hartree/bohr^3
  polarizability, axial    6.919 bohr^3
  reduced mass             1744.89 m_e
  omega^2                  3.223791e-04 a.u.
  harmonic wavenumber      3940.65 cm^-1
HF in box, L               20.0 bohr
  L converted              10.584 angstrom
  g = 4 pi/(3 volume)      5.235988e-04 bohr^-3
  g times polarizability   0.00362 (no unit)
  (dp/dQ)^2                5.174857e-05 a.u.
  direct omega^2 shift     -2.70955e-08 a.u.
  total omega^2 shift      -2.82073e-07 a.u.
Force-constant changes (hartree/bohr^2)
  direct, -g p'^2          -4.72787e-05
  dipole curvature, -g pp''-1.51586e-05
  bond relaxation          -4.29749e-04
  sum by formula           -4.92186e-04
  from energy curves       -4.96528e-04
  in-phase minus frozen    -4.81277e-05
  sum / direct             10.410 (no unit)
Bond stretch, formula      1.93514e-04 bohr
Bond stretch, curves       1.94995e-04 bohr
Wavenumber shifts (cm^-1)
  direct term              -0.1656
  total by formula         -1.7244
  from energy curves       -1.7396
  estimated L^-5 term      0.0216
  L=30 bohr: direct -0.0491, total -0.5108
  L=40 bohr: direct -0.0207, total -0.2155
PASS
```
